# The transcorrelated Hamiltonian of Hooke's atom and its ground-state eigenfunctions: test program

```python
"""Hooke's atom, k = 1/4 (hartree atomic units), transcorrelated with
tau = ln(1 + u/2), u = r12.  Result under test:
    exp(-tau) H exp(tau) Phi = 2 Phi,  Phi = exp(-(r1^2 + r2^2)/4).
H  = -(lap1 + lap2)/2 + k (r1^2 + r2^2)/2 + 1/u;  H0 is H without 1/u.
omega = sqrt(k); J = exp(tau) = 1 + u/2.
Relative motion: -lap_u + u^2/16 + 1/u; the centre of mass adds 3/4.
"""
import numpy as np
import mpmath as mp
from scipy.linalg import eigh_tridiagonal
from scipy.special import eval_genlaguerre
from scipy.constants import physical_constants

mp.mp.dps = 40
STEP = mp.mpf(10) ** (-10)
TOL = mp.mpf(10) ** (-12)


def shifted(x, i, s):
    y = list(x)
    y[i] += s
    return y


def gradient(f, x):
    return [(f(shifted(x, i, STEP)) - f(shifted(x, i, -STEP))) / (2 * STEP)
            for i in range(6)]


def laplacian(f, x):
    centre = f(x)
    return sum(f(shifted(x, i, STEP)) + f(shifted(x, i, -STEP)) - 2 * centre
               for i in range(6)) / STEP**2


def distance(x):
    return mp.sqrt(sum((x[i] - x[i + 3]) ** 2 for i in range(3)))


def tau(x):
    return mp.log(1 + distance(x) / 2)


def apply_h0(f, x, k):
    return -laplacian(f, x) / 2 + k * sum(c * c for c in x) / 2 * f(x)


def apply_h(f, x, k):
    return apply_h0(f, x, k) + f(x) / distance(x)


def apply_similarity(f, x, k, sign=1):
    """exp(-sign*tau) H exp(sign*tau) f, directly from the definition."""
    return mp.exp(-sign * tau(x)) * apply_h(
        lambda y: mp.exp(sign * tau(y)) * f(y), x, k)


def pair_derivative(f, x):
    """Unit vector along r1 - r2 dotted into (grad1 - grad2) f."""
    g = gradient(f, x)
    return sum((x[i] - x[i + 3]) * (g[i] - g[i + 3])
               for i in range(3)) / distance(x)


def gaussian(omega):
    return lambda x: mp.exp(-omega * sum(c * c for c in x) / 2)


def generic(x):
    """A test function without exchange or inversion symmetry."""
    return (1 + x[0] * x[4] + x[2] / 3) * mp.exp(
        -sum(c * c for c in x[:3]) / 5 - sum(c * c for c in x[3:]) / 3)


k = mp.mpf(1) / 4
phi = gaussian(mp.mpf(1) / 2)
example = [mp.mpf(s) for s in ("1", "0.5", "0", "-0.5", "0.5", "2")]
points = [example,
          [mp.mpf(s) for s in ("0.3", "-0.7", "0.2", "0.4", "-0.5", "0.1")],
          [mp.mpf(s) for s in ("-1.1", "0.6", "1.7", "0.9", "-1.3", "0.8")]]

# Operator identities and the eigenvalue equation in six coordinates
residual = mp.mpf(0)
for x in points:
    u = distance(x)
    gt, gf = gradient(tau, x), gradient(generic, x)
    scalar = (laplacian(tau, x) + sum(g * g for g in gt)) / 2
    assert abs(scalar - 2 / (u * (u + 2))) < TOL
    direct = apply_similarity(generic, x, k)
    expanded = (apply_h(generic, x, k) - scalar * generic(x)
                - sum(a * b for a, b in zip(gt, gf)))
    compact = (apply_h0(generic, x, k)
               + (generic(x) - pair_derivative(generic, x)) / (u + 2))
    assert abs(direct - expanded) < TOL
    assert abs(direct - compact) < TOL
    value = apply_similarity(phi, x, k) / phi(x)
    residual = max(residual, abs(value - 2))
    # other force constants: the ratio depends on u
    for omega in (mp.mpf("0.3"), mp.mpf(1)):
        f = gaussian(omega)
        ratio = apply_similarity(f, x, omega**2) / f(x)
        assert abs(ratio - 3 * omega - (1 + omega * u) / (u + 2)) < TOL
    # adjoint operator: J^2 Phi is an eigenfunction, Phi is not

    def left(y):
        return mp.exp(2 * tau(y)) * phi(y)
    assert abs(apply_similarity(left, x, k, -1) / left(x) - 2) < TOL
assert residual < TOL
adjoint_ratios = [apply_similarity(phi, x, k, -1) / phi(x) for x in points]
assert max(adjoint_ratios) - min(adjoint_ratios) > 0.1
k1_ratios = [apply_similarity(gaussian(mp.mpf(1)), x, mp.mpf(1))
             / gaussian(mp.mpf(1))(x) for x in points]
assert max(k1_ratios) - min(k1_ratios) > 0.01

u0 = distance(example)
part_h0 = apply_h0(phi, example, k) / phi(example)
part_scalar = 1 / (u0 + 2)
part_gradient = -pair_derivative(phi, example) / phi(example) / (u0 + 2)
part_sum = part_h0 + part_scalar + part_gradient
bare_local = apply_h(phi, example, k) / phi(example)
assert abs(part_sum - 2) < TOL

# Relative s-wave oscillator functions on a quadrature grid
size, length = 20, 30.0
nodes, weights = np.polynomial.legendre.leggauss(600)
r = length * (nodes + 1) / 2
w = weights * length / 2 * r**2
basis, slope = [], []
for n in range(size):
    envelope = np.exp(-r**2 / 8)
    f = eval_genlaguerre(n, 0.5, r**2 / 4) * envelope
    d = -r / 4 * f
    if n > 0:
        d = d - r / 2 * eval_genlaguerre(n - 1, 1.5, r**2 / 4) * envelope
    norm = np.sqrt(np.sum(w * f * f))
    basis.append(f / norm)
    slope.append(d / norm)
basis, slope = np.array(basis), np.array(slope)
assert np.allclose((basis * w) @ basis.T, np.eye(size), atol=1e-10)
oscillator = np.diag(np.arange(size) + 0.75)
bare = oscillator + (basis * (w / r)) @ basis.T
transcorrelated = oscillator + (basis * (w / (r + 2))) @ (basis - 2 * slope).T
column_rest = np.max(np.abs(transcorrelated[1:, 0]))
row_rest = np.max(np.abs(transcorrelated[0, 1:]))
assert abs(transcorrelated[0, 0] - 1.25) < 1e-10 and column_rest < 1e-10
assert row_rest > 1e-2

centre_of_mass = 0.75
sizes = (1, 2, 5, 10, 20)
bare_energy, tc_energy = {}, {}
for n in sizes:
    bare_energy[n] = np.linalg.eigvalsh(bare[:n, :n]) + centre_of_mass
    ev = np.linalg.eigvals(transcorrelated[:n, :n])
    ev = ev[np.argsort(ev.real)]
    assert np.max(np.abs(ev[:2].imag)) < 1e-8
    tc_energy[n] = ev.real + centre_of_mass
    assert abs(tc_energy[n][0] - 2) < 1e-8
    assert bare_energy[n][0] > 2 + 1e-5
assert all(bare_energy[a][0] > bare_energy[b][0]
           for a, b in zip(sizes, sizes[1:]))

# Untransformed relative equation on a radial grid
count = 6000
h = length / count
grid = h * np.arange(1, count)
reference = eigh_tridiagonal(
    2 / h**2 + grid**2 / 16 + 1 / grid, -np.ones(count - 2) / h**2,
    eigvals_only=True, select="i", select_range=(0, 1)) + centre_of_mass
assert abs(reference[0] - 2) < 1e-4
assert abs(tc_energy[size][1] - reference[1]) < 2e-3

# Averages over Phi^2
density = w * basis[0] ** 2
mean_inverse = np.sum(density / r)
mean_inverse2 = np.sum(density / r**2)
mean_scalar = np.sum(density / (r + 2))
mean_gradient = np.sum(-2 * w * basis[0] * slope[0] / (r + 2))
spread = np.sqrt(mean_inverse2 - mean_inverse**2)
jastrow = 1 + r / 2
overlap = np.sum(density * jastrow) / np.sqrt(np.sum(density * jastrow**2))
root_pi = np.sqrt(np.pi)
assert abs(mean_inverse - 1 / root_pi) < 1e-10
assert abs(spread - np.sqrt(0.5 - 1 / np.pi)) < 1e-10
assert abs(mean_scalar + mean_gradient - 0.5) < 1e-10
assert abs(overlap - (1 + 2 / root_pi) / np.sqrt(2.5 + 4 / root_pi)) < 1e-10
assert abs(bare_energy[1][0] - 1.5 - 1 / root_pi) < 1e-10

ev_unit = physical_constants["Hartree energy in eV"][0]
print(f"force constant k = {float(k):.2f} hartree/bohr^2")
print("electron 1 at", [float(c) for c in example[:3]], "bohr")
print("electron 2 at", [float(c) for c in example[3:]], "bohr")
print(f"distance u = {float(u0):.4f} bohr")
print(f"H0 part of local value = {float(part_h0):.6f} hartree")
print(f"1/(u+2) part = {float(part_scalar):.6f} hartree")
print(f"gradient part = {float(part_gradient):.6f} hartree")
print(f"transcorrelated local value = {float(part_sum):.6f} hartree")
print(f"bare local value H Phi/Phi = {float(bare_local):.6f} hartree")
print(f"largest eigenvalue residual, 3 points = {float(residual):.1e} hartree")
for x, a, b in zip(points, adjoint_ratios, k1_ratios):
    print(f"u = {float(distance(x)):.4f} bohr: adjoint on Phi {float(a):.4f}, "
          f"k=1 Gaussian {float(b):.4f} hartree")
print(f"mean 1/u over Phi^2 = {mean_inverse:.6f} hartree")
print(f"mean 1/(u+2) over Phi^2 = {mean_scalar:.6f} hartree")
print(f"mean gradient part over Phi^2 = {mean_gradient:.6f} hartree")
print(f"spread of bare local value = {spread:.6f} hartree")
print(f"normalized overlap of Phi and J Phi = {overlap:.6f} (no unit)")
print(f"TC matrix, largest rest of first column = {column_rest:.1e} hartree")
print(f"TC matrix, largest rest of first row = {row_rest:.4f} hartree")
for n in sizes:
    print(f"N = {n:2d} functions: ground energy bare {bare_energy[n][0]:.6f}, "
          f"TC {tc_energy[n][0]:.6f} hartree")
for n in sizes[1:]:
    print(f"N = {n:2d} functions: excited s energy bare "
          f"{bare_energy[n][1]:.6f}, TC {tc_energy[n][1]:.6f} hartree")
print(f"radial grid: ground energy = {reference[0]:.5f} hartree")
print(f"radial grid: excited s energy = {reference[1]:.5f} hartree")
print(f"exact ground energy = {tc_energy[1][0]:.6f} hartree "
      f"= {tc_energy[1][0] * ev_unit:.4f} eV")
print("tests ok")
```

Output:

```
force constant k = 0.25 hartree/bohr^2
electron 1 at [1.0, 0.5, 0.0] bohr
electron 2 at [-0.5, 0.5, 2.0] bohr
distance u = 2.5000 bohr
H0 part of local value = 1.500000 hartree
1/(u+2) part = 0.222222 hartree
gradient part = 0.277778 hartree
transcorrelated local value = 2.000000 hartree
bare local value H Phi/Phi = 1.900000 hartree
largest eigenvalue residual, 3 points = 3.0e-20 hartree
u = 2.5000 bohr: adjoint on Phi 1.7012, k=1 Gaussian 3.7778 hartree
u = 0.2449 bohr: adjoint on Phi 8.7681, k=1 Gaussian 3.5546 hartree
u = 2.9017 bohr: adjoint on Phi 1.6060, k=1 Gaussian 3.7960 hartree
mean 1/u over Phi^2 = 0.564190 hartree
mean 1/(u+2) over Phi^2 = 0.247010 hartree
mean gradient part over Phi^2 = 0.252990 hartree
spread of bare local value = 0.426251 hartree
normalized overlap of Phi and J Phi = 0.975873 (no unit)
TC matrix, largest rest of first column = 4.8e-15 hartree
TC matrix, largest rest of first row = 0.4131 hartree
N =  1 functions: ground energy bare 2.064190, TC 2.000000 hartree
N =  2 functions: ground energy bare 2.008994, TC 2.000000 hartree
N =  5 functions: ground energy bare 2.001570, TC 2.000000 hartree
N = 10 functions: ground energy bare 2.000489, TC 2.000000 hartree
N = 20 functions: ground energy bare 2.000161, TC 2.000000 hartree
N =  2 functions: excited s energy bare 3.025353, TC 2.920913 hartree
N =  5 functions: excited s energy bare 2.944582, TC 2.939692 hartree
N = 10 functions: excited s energy bare 2.941314, TC 2.940049 hartree
N = 20 functions: excited s energy bare 2.940487, TC 2.940105 hartree
radial grid: ground energy = 2.00000 hartree
radial grid: excited s energy = 2.94011 hartree
exact ground energy = 2.000000 hartree = 54.4228 eV
tests ok
```
